# Growth constant of a Townsend current with ion feedback

## Premises and conventions

The gap is planar, with the cathode at $x=0$ and the anode at $x=d$. The voltage $V$ is constant after it has been applied at $t=0$.

1. Space charge is neglected, so $E=V/d$ is uniform and constant.
2. Electrons drift towards $+x$ with speed $W_->0$, ions towards $-x$ with speed $W_+>0$. Both speeds are uniform. Diffusion is neglected.
3. Each electron makes $\alpha>0$ ion pairs per unit length of drift, from the cathode onwards. Attachment and recombination are left out.
4. Each ion reaching the cathode releases on average $\gamma>0$ electrons. No other process supplies cathode electrons during the growth.
5. The anode emits no ions.

$\Gamma_-(x,t)$ and $\Gamma_+(x,t)$ denote the magnitudes of the particle fluxes. The densities are $n_\pm=\Gamma_\pm/W_\pm$.

## Electron flux

Particle balance for the electrons reads

$$\frac{1}{W_-}\frac{\partial\Gamma_-}{\partial t}+\frac{\partial\Gamma_-}{\partial x}=\alpha\Gamma_- .\tag{1}$$

Seek a mode in which every flux varies as $e^{\lambda t}$. Then (1) becomes $\partial\Gamma_-/\partial x=(\alpha-\lambda/W_-)\Gamma_-$, with the solution

$$\Gamma_-(x,t)=C\,e^{\lambda t}\,e^{(\alpha-\lambda/W_-)x}.\tag{2}$$

The factor $e^{-\lambda x/W_-}$ expresses delay: electrons now at $x$ belong to an avalanche that left the cathode a time $x/W_-$ earlier.

## Ion flux

Each ionization makes one ion, and ions move towards $-x$:

$$\frac{1}{W_+}\frac{\partial\Gamma_+}{\partial t}-\frac{\partial\Gamma_+}{\partial x}=\alpha\Gamma_- .\tag{3}$$

For the mode, $\partial\Gamma_+/\partial x-(\lambda/W_+)\Gamma_+=-\alpha\Gamma_-$. Multiply by the integrating factor $e^{-\lambda x/W_+}$ and integrate from $x$ to $d$, using $\Gamma_+(d,t)=0$:

$$\Gamma_+(x,t)=\alpha C e^{\lambda t}e^{\lambda x/W_+}\int_x^d e^{(\alpha-\lambda/W_--\lambda/W_+)y}\,dy .$$

The two delays combine into one speed $W$ and one spatial constant $k$:

$$\frac1W=\frac1{W_+}+\frac1{W_-},\qquad k=\frac{\lambda}{W}.\tag{4}$$

Hence

$$\Gamma_+(x,t)=\alpha C e^{\lambda t}e^{\lambda x/W_+}\,\frac{e^{(\alpha-k)d}-e^{(\alpha-k)x}}{\alpha-k}.$$

At $k=\alpha$ the quotient stands for its limit $d-x$.

## Closing the loop

Premise 4 gives $\Gamma_-(0,t)=\gamma\,\Gamma_+(0,t)$. The amplitude $C$ and the factor $e^{\lambda t}$ cancel:

$$\boxed{\;\gamma\alpha\,\frac{e^{(\alpha-\lambda/W)d}-1}{\alpha-\lambda/W}=1\;}\tag{5}$$

At constant voltage the displacement current averages to zero over the gap. The external current density is therefore the gap average of the conduction current density,

$$j(t)=\frac{e}{d}\int_0^d(\Gamma_-+\Gamma_+)\,dx ,$$

where $e$ in the prefactor is the elementary charge. Both fluxes carry $e^{\lambda t}$, so $j$ does too.

## Which root governs growth

Write the left side of (5) as

$$M(k)=\gamma\alpha\int_0^d e^{(\alpha-k)x}\,dx .$$

**One real root.** For real $k$ the integrand decreases with $k$ at every $x>0$. $M$ therefore falls strictly, from $+\infty$ as $k\to-\infty$ to $0$ as $k\to+\infty$. Equation (5) has exactly one real root $k_0$.

**Sign.** At $k=0$,

$$M(0)=\gamma\left(e^{\alpha d}-1\right)\equiv\mu .\tag{6}$$

$\mu$ is the mean number of cathode electrons that one cathode electron produces through its ions. Since $M$ decreases, $k_0>0$ if and only if $\mu>1$. The threshold is $\mu=1$.

**Complex roots.** Let $k=k_r+ik_i$ with $k_i\neq0$ satisfy (5). The phase of the integrand varies over the gap, so

$$1=|M(k)|<M(k_r),$$

and therefore $k_r<k_0$. Each oscillating mode has a smaller growth rate than the real mode. From here on $k$ means $k_0$, and $\lambda=Wk_0$.

## Expansion near threshold

Define an average over the places where one avalanche ionizes:

$$\langle f\rangle=\frac{\alpha}{e^{\alpha d}-1}\int_0^d f(x)\,e^{\alpha x}\,dx .$$

Then $M(k)=\mu\langle e^{-kx}\rangle$, and (5) becomes

$$\mu=\frac{1}{\langle e^{-kx}\rangle}=1+k\langle x\rangle+O(k^2).\tag{7}$$

The right side increases strictly and continuously with $k$ and equals 1 at $k=0$, so $k\to0$ as $\mu\to1$. To first order in $\mu-1$,

$$\lambda\simeq\frac{(\mu-1)W}{\langle x\rangle}.\tag{8}$$

Integration by parts gives the mean position:

$$\langle x\rangle=\frac{d\,e^{\alpha d}}{e^{\alpha d}-1}-\frac1\alpha
=d-\frac1\alpha+\frac{d}{e^{\alpha d}-1}.\tag{9}$$

For $\alpha d\gg1$ the last term vanishes relative to $d-1/\alpha$, and

$$\boxed{\;\lambda\simeq\frac{(\mu-1)\,W}{d-1/\alpha}\;}\tag{10}$$

The time $\langle x\rangle/W$ is the mean duration of one feedback loop: electron drift out to the ionization site plus ion drift back. Equation (8) is the net gain per loop divided by that duration.

**A lower bound.** The function $e^{-kx}$ is convex in $x$, so Jensen's inequality gives $\langle e^{-kx}\rangle\ge e^{-k\langle x\rangle}$. With (7), $\mu\le e^{k\langle x\rangle}$, hence

$$\lambda\ge\frac{W\ln\mu}{\langle x\rangle}.\tag{11}$$

This holds without the assumption that $\mu-1$ is small.

## From overvoltage to $\mu$

Take the model ionization coefficient

$$\alpha=A\,p\,e^{-Bp/E}\tag{12}$$

at fixed gas temperature, with $A$, $B$ and $\gamma$ constant. The threshold $\mu=1$ requires $\alpha_sd=\ln(1+1/\gamma)$, where the subscript $s$ marks threshold values. Inserting $E=V_s/d$ in (12) and solving for the voltage,

$$V_s=\frac{Bpd}{\ln\!\left[\dfrac{Apd}{\ln(1+1/\gamma)}\right]},\qquad Apd>\ln(1+1/\gamma).\tag{13}$$

Let $V=(1+\varepsilon)V_s$. Differentiating (12) at threshold gives

$$\frac{d(\alpha d)}{d\varepsilon}=\alpha_sd\,\frac{Bpd}{V_s}.$$

Also $d\mu/d(\alpha d)=\gamma e^{\alpha d}$, which equals $1+\gamma$ at threshold. Therefore

$$\mu-1\simeq(1+\gamma)\,\alpha_sd\,\frac{Bpd}{V_s}\,\varepsilon .\tag{14}$$

## Formative time

For the real mode, growth by a factor $G$ takes

$$t_G=\frac{\ln G}{\lambda}.\tag{15}$$

This applies while the premises hold, in particular while space charge leaves $E$ unchanged.

## Illustration: $\mathrm{H_2}$ gap

The gap holds $\mathrm{H_2}$ at $p=$ 10 Torr, with $d=$ 1 cm and an overvoltage of 1 percent. The gas and cathode coefficients are assumed model parameters:

- $A=$ 5 cm⁻¹ Torr⁻¹ and $B=$ 130 V cm⁻¹ Torr⁻¹
- $\gamma=$ 0.01
- $W_+=$ 5 × 10⁵ cm/s and $W_-=$ 2 × 10⁷ cm/s at the applied field
- growth factor $G=$ 10⁶

The results below belong to this model.

**Voltage.** Equation (13) gives $V_s=$ 546 V, so the applied voltage is 551 V.

**Gain.** At the applied voltage (12) gives $\alpha d=$ 4.73, and (6) gives $\mu=$ 1.118. The linear relation (14) gives $\mu-1\simeq$ 0.111, compared with 0.118 from (6). The overvoltage of 1 percent thus raises the loop gain by more than ten times that fraction.

**Speed.** Equation (4) gives $W=$ 4.88 × 10⁵ cm/s. The mean loop time from (9) is $\langle x\rangle/W=$ 1.63 µs.

**Growth constant.**

| Relation | $\lambda$ in s⁻¹ |
|---|---|
| Real root of (5) | 6.83 × 10⁴ |
| Near-threshold formula (10) | 7.28 × 10⁴ |
| Lower bound (11) | 6.80 × 10⁴ |

Formula (10) lies above the root by 6.6 percent.

**Time lag.** With the root of (5), the current grows by a factor $e$ in $1/\lambda=$ 14.7 µs. Growth by the factor $G$ takes, by (15), $t_G=$ 202 µs.